# Roughness and Growth Exponents of Linear Surface-Diffusion Growth with Arrival Noise: test program

```python
"""Linear surface-diffusion growth with nonconserved noise.

Result under test, for dh/dt = -K Laplacian^2 h + noise of strength 2D
on a periodic d-dimensional substrate of side L, 0 < d < 4:
  saturated global width  W ~ L^alpha,  alpha = (4-d)/2
  early growth            W ~ t^beta,   beta  = (4-d)/8
h: height about its mean, W^2: mean spatial variance of h, t: time,
K: surface-diffusion coefficient, D: half the noise strength.
Lattice tests use K = D = lattice spacing = 1.
The example uses nm, s, eV, K and rough values for PbTe growth.
"""
import numpy as np
from math import pi, gamma, log, log2, sqrt, exp
from scipy.integrate import quad
from scipy.constants import k as k_boltzmann, e as e_charge


def sphere_area(d):
    return 2 * pi ** (d / 2) / gamma(d / 2)


def growth_amplitude(d):
    """Derived factor: W^2 = (D/K) * factor * (2Kt)^((4-d)/4)."""
    return sphere_area(d) / (2 * pi) ** d * gamma(d / 4) / (4 - d)


def lattice_sum(d, radius):
    """Sum of |n|^-4 over nonzero integer vectors, with integral tail."""
    m = np.arange(-int(radius), int(radius) + 1, dtype=float) ** 2
    n2 = m
    for _ in range(d - 1):
        n2 = np.add.outer(n2, m).ravel()
    n2 = n2[(n2 > 0) & (n2 <= radius ** 2)]
    return np.sum(n2 ** -2) + sphere_area(d) * radius ** (d - 4) / (4 - d)


def laplacian_matrix(n):
    identity = np.eye(n)
    return (2 * identity - np.roll(identity, 1, axis=0)
            - np.roll(identity, -1, axis=0))


eigen_cache = {}


def lattice_width2(d, n, time=np.inf):
    """W^2 from numerically diagonalised real-space difference operators."""
    if n not in eigen_cache:
        eigen_cache[n] = np.linalg.eigvalsh(laplacian_matrix(n))
    one = eigen_cache[n]
    lam = one
    for _ in range(d - 1):
        lam = np.add.outer(lam, one).ravel()
    rate = lam[lam > 1e-9] ** 2
    return np.sum(-np.expm1(-2 * rate * time) / rate) / n ** d


# --- gamma-function integral against quadrature ---
for d in (1, 2, 3):
    def integrand(q):
        return -np.expm1(-q ** 4) * q ** (d - 5.0)
    numeric = quad(integrand, 0, 1)[0] + quad(integrand, 1, np.inf)[0]
    assert abs(numeric / (gamma(d / 4) / (4 - d)) - 1) < 1e-6

# --- integer-vector sums; closed forms exist in one dimension ---
sums = {1: lattice_sum(1, 1000.5), 2: lattice_sum(2, 300.0),
        3: lattice_sum(3, 60.0)}
assert abs(sums[1] / (2 * pi) ** 4 * 720 - 1) < 1e-6

# --- exponents and amplitudes from the lattice operators ---
print("LATTICE TESTS (K = D = spacing = 1, dimensionless)")
largest_saturation = {1: 512, 2: 512, 3: 128}
growth_size = {1: 1024, 2: 512, 3: 128}
for d in (1, 2, 3):
    n = largest_saturation[d]
    w_small, w_mid, w_big = [lattice_width2(d, m) for m in (n // 4, n // 2, n)]
    alpha = 0.5 * log2((w_big - w_mid) / (w_mid - w_small))
    sat_amp = (w_big - w_mid) / (n ** (4 - d) - (n // 2) ** (4 - d))
    sat_theory = sums[d] / (2 * pi) ** 4
    times = (16.0, 256.0, 4096.0)
    g = [lattice_width2(d, growth_size[d], t) for t in times]
    beta = 0.5 * log((g[2] - g[1]) / (g[1] - g[0])) / log(16.0)
    power = (4 - d) / 4
    grow_amp = (g[2] - g[1]) / ((2 * times[2]) ** power
                                - (2 * times[1]) ** power)
    assert abs(alpha - (4 - d) / 2) < 0.01
    assert abs(beta - (4 - d) / 8) < 0.01
    assert abs(sat_amp / sat_theory - 1) < 0.02
    # finite cells lack the uniform mode: a few per cent in one dimension
    assert abs(grow_amp / growth_amplitude(d) - 1) < 0.04
    print(f"d={d}: alpha measured {alpha:.4f}, derived {(4-d)/2:.4f}")
    print(f"d={d}: beta measured {beta:.4f}, derived {(4-d)/8:.4f}")
    print(f"d={d}: sum of |n|^-4 = {sums[d]:.4f}")
    print(f"d={d}: saturation factor lattice {sat_amp:.6f},"
          f" derived {sat_theory:.6f}")
    print(f"d={d}: growth factor lattice {grow_amp:.4f},"
          f" derived {growth_amplitude(d):.4f}")

# --- marginal dimension four: equal increments per doubling of size ---
w4 = [lattice_width2(4, m) for m in (8, 16, 32)]
log_step = sphere_area(4) * log(2) / (2 * pi) ** 4
assert abs((w4[2] - w4[1]) / log_step - 1) < 0.03
print(f"d=4: W^2 gain, size 8 to 16: {w4[1]-w4[0]:.5f},"
      f" 16 to 32: {w4[2]-w4[1]:.5f}")
print(f"d=4: derived logarithmic gain per doubling {log_step:.5f}")

# --- local height differences in one dimension, from real-space covariance ---
n_local = 512
values, vectors = np.linalg.eigh(laplacian_matrix(n_local))
keep = values > 1e-9
covariance_row = (vectors[0, keep] / values[keep] ** 2) @ vectors[:, keep].T
for r in (16, 32, 128):
    measured = 2 * (covariance_row[0] - covariance_row[r])
    x = r / n_local
    assert abs(measured / (n_local ** 3 / 12 * (x * (1 - x)) ** 2) - 1) < 0.02
g4, g8 = [2 * (covariance_row[0] - covariance_row[r]) for r in (4, 8)]
local_exponent = 0.5 * log2(g8 / g4)
assert abs(local_exponent - 1) < 0.03
print(f"d=1: local exponent from r=4 and 8, L=512: {local_exponent:.4f}")

# --- direct simulation: Poisson arrivals, unit volume 1, mean rate 2 ---
rng = np.random.default_rng(12345)
height = np.zeros((60, 512))
dt, mean_rate = 0.04, 2.0


def minus_laplacian(f):
    return 2 * f - np.roll(f, 1, axis=1) - np.roll(f, -1, axis=1)


simulated = {}
for step in range(1, 2501):
    arrivals = rng.poisson(mean_rate * dt, height.shape)
    height += (-dt * minus_laplacian(minus_laplacian(height))
               + arrivals - mean_rate * dt)
    if step in (250, 2500):
        simulated[step] = np.mean(np.var(height, axis=1))
beta_sim = 0.5 * log(simulated[2500] / simulated[250]) / log(10.0)
w2_theory = growth_amplitude(1) * 200.0 ** 0.75
# tolerances cover sampling, finite-size and lattice errors
assert abs(simulated[2500] / w2_theory - 1) < 0.10
assert abs(beta_sim - 3 / 8) < 0.04
print(f"d=1 Poisson simulation: W^2(t=100) = {simulated[2500]:.2f},"
      f" derived {w2_theory:.2f}")
print(f"d=1 Poisson simulation: beta = {beta_sim:.3f}")

# --- worked example: rough PbTe-like growth on a plane ---
lattice_constant = 0.65                  # nm, rough
temperature = 450.0                      # K
growth_rate = 1000.0 / 3600.0            # nm/s
growth_time = 4 * 3600.0                 # s
K_example = 1.0                          # nm^4/s, chosen
surface_energy = 0.2 / e_charge * 1e-18  # eV/nm^2 from rough 0.2 J/m^2
attempt_rate = 1e13                      # 1/s, rough
desorption_energy = 2.2                  # eV, rough
capture_length = 1.0                     # nm, chosen
cell = 1000.0                            # nm
kT = k_boltzmann * temperature / e_charge
unit_volume = lattice_constant ** 3 / 4
layer = lattice_constant / 2
D_example = unit_volume * growth_rate / 2
factor = growth_amplitude(2) * D_example / K_example


def example_width(time):
    return sqrt(factor * sqrt(2 * K_example * time))


width = example_width(growth_time)
xi = (2 * K_example * growth_time) ** 0.25
layer_time = (layer ** 2 / factor) ** 2 / (2 * K_example)
sat_width = sqrt(D_example / K_example * sums[2] / (2 * pi) ** 4) * cell
sat_time = cell ** 4 / (2 * (2 * pi) ** 4 * K_example)

# explicit sum over all modes the surface lattice can carry
half = int(cell / (2 * lattice_constant / sqrt(2)))
k_axis2 = (2 * pi / cell * np.arange(-half, half + 1)) ** 2
k2 = np.add.outer(k_axis2, k_axis2).ravel()
k2 = k2[k2 > 0]
filled = -np.expm1(-2 * K_example * k2 ** 2 * growth_time)
shot_modes = D_example / K_example * filled / k2 ** 2
width_sum = sqrt(np.sum(shot_modes)) / cell
slope = sqrt(np.sum(shot_modes * k2)) / cell
thermal_modes = kT / surface_energy * filled / k2
thermal_w2 = np.sum(thermal_modes) / cell ** 2
thermal_slope = sqrt(np.sum(thermal_modes * k2)) / cell
assert abs(width_sum / width - 1) < 0.005

# sizes of neglected effects
barrier = kT * log(surface_energy * unit_volume ** 2 / kT
                   * attempt_rate / 4 / K_example)
evaporation = attempt_rate * layer * exp(-desorption_energy / kT)
nu = evaporation * unit_volume * surface_energy / kT
lam_rough = growth_rate * capture_length ** 2 / 2
lam_step = growth_rate * capture_length ** 4 / layer ** 2
bias = growth_rate * capture_length ** 2 / (2 * layer)
kT_hot = kT * (temperature + 10) / temperature
K_ratio = kT / kT_hot * exp(barrier / kT - barrier / kT_hot)

print("EXAMPLE (rough PbTe-like values, d=2)")
print(f"lattice constant {lattice_constant:.2f} nm, layer h0 {layer:.3f} nm")
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"growth rate F {growth_rate:.4f} nm/s, time {growth_time:.0f} s")
print(f"film thickness {growth_rate*growth_time:.0f} nm")
print(f"unit volume {unit_volume:.5f} nm^3, D {D_example:.6f} nm^4/s")
print(f"K {K_example:.2f} nm^4/s, implied activation energy {barrier:.2f} eV")
print(f"W after 1 h {example_width(3600.0):.3f} nm")
print(f"W after 4 h {width:.3f} nm = {width/layer:.2f} layers")
print(f"W after 4 h, explicit mode sum {width_sum:.3f} nm")
print(f"lateral length xi = (2Kt)^(1/4) {xi:.1f} nm")
print(f"time at which W equals one layer {layer_time:.0f} s")
print(f"cell {cell:.0f} nm: saturated W {sat_width:.2f} nm")
print(f"cell {cell:.0f} nm: slowest variance relaxation {sat_time:.2e} s")
print("NEGLECTED EFFECTS (order-of-magnitude estimates)")
print(f"surface energy {surface_energy:.3f} eV/nm^2,"
      f" attempt rate {attempt_rate:.0e} 1/s")
print(f"rms slope from arrival noise {slope:.3f}, thermal {thermal_slope:.3f}")
print(f"thermal-noise W^2 / arrival-noise W^2 {thermal_w2/width_sum**2:.3f}")
print(f"desorption energy {desorption_energy:.1f} eV,"
      f" evaporation {evaporation:.1e} nm/s")
print(f"evaporation smoothing nu*xi^2/K {nu*xi**2/K_example:.1e}")
print(f"capture length {capture_length:.1f} nm")
print(f"rough surface: lambda {lam_rough:.3f} nm^3/s,"
      f" lambda*W/K {lam_rough*width/K_example:.3f}")
print(f"stepped surface, if capture loss is quadratic in slope: lambda {lam_step:.2f} nm^3/s,"
      f" lambda*W/K {lam_step*width/K_example:.2f}")
print(f"full step-edge bias S {bias:.3f} nm^2/s,"
      f" S*xi^2/K {bias*xi**2/K_example:.1f}")
print(f"instability time 4K/S^2 at full bias {4*K_example/bias**2:.1f} s")
print(f"bias fraction giving S*xi^2/K = 1: {K_example/(bias*xi**2):.4f}")
print(f"10 K hotter: K times {K_ratio:.2f}, W times {K_ratio**-0.25:.3f}")
print("done: every assertion held")
```

It prints:

```
LATTICE TESTS (K = D = spacing = 1, dimensionless)
d=1: alpha measured 1.5000, derived 1.5000
d=1: beta measured 0.3722, derived 0.3750
d=1: sum of |n|^-4 = 2.1646
d=1: saturation factor lattice 0.001389, derived 0.001389
d=1: growth factor lattice 0.3750, derived 0.3847
d=2: alpha measured 1.0000, derived 1.0000
d=2: beta measured 0.2488, derived 0.2500
d=2: sum of |n|^-4 = 6.0268
d=2: saturation factor lattice 0.003867, derived 0.003867
d=2: growth factor lattice 0.1408, derived 0.1410
d=3: alpha measured 0.4996, derived 0.5000
d=3: beta measured 0.1219, derived 0.1250
d=3: sum of |n|^-4 = 16.5323
d=3: saturation factor lattice 0.010609, derived 0.010607
d=3: growth factor lattice 0.0614, derived 0.0621
d=4: W^2 gain, size 8 to 16: 0.00874, 16 to 32: 0.00877
d=4: derived logarithmic gain per doubling 0.00878
d=1: local exponent from r=4 and 8, L=512: 0.9882
d=1 Poisson simulation: W^2(t=100) = 19.94, derived 20.46
d=1 Poisson simulation: beta = 0.353
EXAMPLE (rough PbTe-like values, d=2)
lattice constant 0.65 nm, layer h0 0.325 nm
temperature 450 K, kT 0.03878 eV
growth rate F 0.2778 nm/s, time 14400 s
film thickness 4000 nm
unit volume 0.06866 nm^3, D 0.009536 nm^4/s
K 1.00 nm^4/s, implied activation energy 1.03 eV
W after 1 h 0.338 nm
W after 4 h 0.478 nm = 1.47 layers
W after 4 h, explicit mode sum 0.477 nm
lateral length xi = (2Kt)^(1/4) 13.0 nm
time at which W equals one layer 3084 s
cell 1000 nm: saturated W 6.07 nm
cell 1000 nm: slowest variance relaxation 3.21e+08 s
NEGLECTED EFFECTS (order-of-magnitude estimates)
surface energy 1.248 eV/nm^2, attempt rate 1e+13 1/s
rms slope from arrival noise 0.085, thermal 0.383
thermal-noise W^2 / arrival-noise W^2 0.103
desorption energy 2.2 eV, evaporation 7.5e-13 nm/s
evaporation smoothing nu*xi^2/K 2.8e-10
capture length 1.0 nm
rough surface: lambda 0.139 nm^3/s, lambda*W/K 0.066
stepped surface, if capture loss is quadratic in slope: lambda 2.63 nm^3/s, lambda*W/K 1.26
full step-edge bias S 0.427 nm^2/s, S*xi^2/K 72.5
instability time 4K/S^2 at full bias 21.9 s
bias fraction giving S*xi^2/K = 1: 0.0138
10 K hotter: K times 1.75, W times 0.870
done: every assertion held
```
